# Opposite Voltage Ramps: Separating Capacitance from Leakage, and How Lag Interferes: test program

```python
"""Half-difference of currents from opposite voltage ramps.

Result under test: with ramps +r and -r compared at the same voltage V,
  (J_up - J_down)/(2 r) = capacitance,  (J_up + J_down)/2 = steady leakage,
if the charge follows V. A slow charge s, ds/dt = (s_eq(V) - s)/tau, is
instead seen through the kernel exp(-|x|/lam)/(2 lam), lam = r*tau, and
part of its current appears as false leakage.
Example: HfO2 film, grounded electrode at x = 0, gate at x = d, and a sheet
of N electron traps per area at x = f*d with occupancy p.
SI units inside; currents and capacitances are per unit area.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

q = const.e
temperature = 300.0
v_thermal = const.k * temperature / q
thickness = 10e-9
kappa = 20.0
eps = kappa * const.epsilon_0
c_film = eps / thickness
depth = 3e-9
frac = depth / thickness
n_trap = 5e15
tau0 = 1.0
v_center = 1.0
v_max = 2.0
level = frac * v_center             # trap level above Fermi level at V=0, eV
width = v_thermal / frac            # gate-voltage width of trap filling
s_total = q * n_trap * frac         # gate charge induced by full traps
self_pot = q * n_trap * depth * (thickness - depth) / (eps * thickness)
r_slow, r_fast = 0.01, 0.1
STEP = 1e-4                         # voltage step of the integration
UF = 100.0                          # F/m^2 to uF/cm^2
NA = 1e5                            # A/m^2 to nA/cm^2


def leak(v):
    return 5e-5 * np.sinh(v / 0.5)


def fermi(v, p):
    return 1.0 / (1.0 + math.exp((level - frac * v) / v_thermal))


def fermi_self(v, p):
    return 1.0 / (1.0 + math.exp((level - frac * v + self_pot * p)
                                 / v_thermal))


def tau_const(v):
    return tau0


def tau_varying(v):
    return tau0 * (1.0 + 0.5 * math.tanh((v_center - v) / 0.1))


def sweep(v_start, v_end, rate, p, target, tau):
    """Runge-Kutta integration of the occupancy along one ramp."""
    steps = round(abs(v_end - v_start) / STEP)
    dv = (v_end - v_start) / steps
    dt = abs(dv) / rate
    out = [p]
    for k in range(steps):
        v = v_start + k * dv
        vm, ve = v + dv / 2, v + dv
        tm = tau(vm)
        k1 = (target(v, p) - p) / tau(v)
        p2 = p + dt * k1 / 2
        k2 = (target(vm, p2) - p2) / tm
        p3 = p + dt * k2 / 2
        k3 = (target(vm, p3) - p3) / tm
        p4 = p + dt * k3
        k4 = (target(ve, p4) - p4) / tau(ve)
        p += dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        out.append(p)
    return np.array(out)


def measure(v_turn, rate, target=fermi, tau=tau_const, hold=False):
    """Terminal currents of both passes, listed by ascending voltage."""
    p_up = sweep(0.0, v_turn, rate, target(0.0, 0.0), target, tau)
    p_start = target(v_turn, p_up[-1]) if hold else p_up[-1]
    p_dn = sweep(v_turn, 0.0, rate, p_start, target, tau)
    v = np.linspace(0.0, v_turn, len(p_up))
    dt = STEP / rate
    charge_up = c_film * v + s_total * p_up
    charge_dn = c_film * v[::-1] + s_total * p_dn
    j_up = np.gradient(charge_up, dt, edge_order=2) + leak(v)
    j_dn = np.gradient(charge_dn, dt, edge_order=2)[::-1] + leak(v)
    return v, j_up, j_dn


def c_slow(v):
    occ = expit((v - v_center) / width)
    return s_total * occ * (1 - occ) / width


def smeared(v, lam):
    """Slow capacitance seen by the half-difference on long ramps."""
    return quad(lambda u: 0.5 * math.exp(-u)
                * (c_slow(v - lam * u) + c_slow(v + lam * u)),
                0, 60, limit=300, epsabs=1e-12)[0]


def at(v):
    return int(round(v / STEP))


peak = c_slow(v_center)

# Electrostatics: finite-difference Poisson equation with a filled trap sheet
nodes, sheet, v_test = 100, 30, 1.3
h = thickness / nodes
matrix = (np.diag(-2.0 * np.ones(nodes - 1))
          + np.diag(np.ones(nodes - 2), 1) + np.diag(np.ones(nodes - 2), -1))
rhs = np.zeros(nodes - 1)
rhs[-1] -= v_test
rhs[sheet - 1] += q * n_trap * h / eps
phi = np.linalg.solve(matrix, rhs)
gate_charge = eps * (v_test - phi[-1]) / h
assert abs(gate_charge / (c_film * v_test + s_total) - 1) < 1e-8
assert abs(phi[sheet - 1] - (frac * v_test - self_pot)) < 1e-9

# Long ramps: simulated currents against the smearing integral
runs = {}
for rate in (r_slow, r_fast):
    v, up, dn = measure(v_max, rate)
    half_diff = (up - dn) / (2 * rate)
    half_sum = (up + dn) / 2
    runs[rate] = (up, dn, half_diff, half_sum)
    for x in (0.7, 0.9, 1.0, 1.15):
        expected = c_film + smeared(x, rate * tau0)
        assert abs(half_diff[at(x)] - expected) < 1e-3 * peak
    area = np.sum((half_diff[1:] + half_diff[:-1]) / 2 - c_film) * STEP
    assert abs(area / s_total - 1) < 2e-3
area_fast = area
inner = (v > 0.3) & (v < 1.7)

# Slow ramp: leading corrections
up_s, dn_s, hd_s, hs_s = runs[r_slow]
up_f, dn_f, hd_f, hs_f = runs[r_fast]
lam = r_slow * tau0
loss_slow = 1 - (hd_s[at(1.0)] - c_film) / peak
loss_fast = 1 - (hd_f[at(1.0)] - c_film) / peak
loss_leading = lam**2 / (2 * width**2)
assert abs(loss_slow / loss_leading - 1) < 0.05
false_s = hs_s - leak(v)
false_f = hs_f - leak(v)
predicted = -r_slow**2 * tau0 * np.gradient(c_slow(v), v)
assert (np.max(np.abs(false_s - predicted)[inner])
        < 0.05 * np.max(np.abs(predicted)))

# Voltage-dependent relaxation time
r_test = 0.002
_, up, dn = measure(v_max, r_test, tau=tau_varying)
tau_v = np.array([tau_varying(x) for x in v])
first = np.gradient(tau_v * c_slow(v), v)
second = np.gradient(tau_v * first, v)
eq_charge = c_film * v + s_total * expit((v - v_center) / width)
c_equilibrium = np.gradient(eq_charge, v)
err_diff = (up - dn) / (2 * r_test) - c_equilibrium
err_sum = (up + dn) / 2 - leak(v)
for found, formula in ((err_diff, r_test**2 * second),
                       (err_sum, -r_test**2 * first)):
    assert (np.max(np.abs(found - formula)[inner])
            < 0.05 * np.max(np.abs(formula[inner])))

# A constant slow capacitance hides its lag far from the turning points
_, up, dn = measure(v_max, r_fast, target=lambda x, p: 0.5 * x)
flat = ((up - dn)[at(1.0)] / (2 * r_fast) - c_film) / s_total
flat_sum = ((up + dn)[at(1.0)] / 2 - leak(1.0)) / (r_fast * s_total)
assert abs(flat - 0.5) < 2e-4 and abs(flat_sum) < 2e-4

# Reversal in the middle of the trap response
_, up, dn = measure(v_center, r_slow)
turned = (up - dn) / (2 * r_slow) - c_film
assert abs(turned[-1]) < 1e-3 * peak
for x in (0.99, 0.97, 0.95, 0.9):
    law = (smeared(x, lam)
           - smeared(v_center, lam) * math.exp(-(v_center - x) / lam))
    assert abs(turned[at(x)] - law) < 1e-3 * peak
_, up_h, dn_h = measure(v_center, r_slow, hold=True)
held = (up_h - dn_h) / (2 * r_slow) - c_film
c_up_turn = up_h[-1] / r_slow - leak(v_center) / r_slow - c_film
assert abs(held[-1] - c_up_turn / 2) < 1e-3 * peak

# Leakage that decays between the two passes
t_decay = 5000.0
drift = {}
for rate in (r_slow, r_fast):
    a, b, hd, _ = runs[rate]
    a = a + leak(v) * np.expm1(-(v / rate) / t_decay)
    b = b + leak(v) * np.expm1(-((2 * v_max - v) / rate) / t_decay)
    drift[rate] = ((a - b) / (2 * rate) - hd)[at(1.0)]
    rule = leak(1.0) * (v_max - 1.0) / (rate**2 * t_decay)
    assert abs(drift[rate] / rule - 1) < 0.08

# Sizes of neglected effects
_, up, dn = measure(v_max, r_slow, target=fermi_self)
peak_self = np.max((up - dn) / (2 * r_slow)) - c_film
peak_plain = np.max(hd_s) - c_film
change_self = peak_self / peak_plain - 1
assert change_self < 0
barrier, mass = 2.0, 0.2 * const.m_e


def tunnel_exponent(v):
    return 2 * quad(lambda x: math.sqrt(
        2 * mass * q * (barrier - v * x / thickness)) / const.hbar,
        0, depth)[0]


tau_ratio = math.exp(tunnel_exponent(v_center - 2 * width)
                     - tunnel_exponent(v_center + 2 * width))
area_device, r_series = 1e-7, 100.0
drop = np.max(np.abs(up_f)) * area_device * r_series

print(f"film thickness {thickness*1e9:.0f} nm, permittivity {kappa:.0f}")
print(f"temperature {temperature:.0f} K, kT/e {v_thermal*1e3:.2f} mV")
print(f"trap density {n_trap*1e-4:.1e} per cm2, depth {depth*1e9:.0f} nm")
print(f"trap level above Fermi level at V=0: {level:.2f} eV")
print(f"relaxation time {tau0:.1f} s, sweep 0 to {v_max:.1f} V")
print(f"filling width kT/(e f) {width:.4f} V")
print(f"film capacitance {c_film*UF:.4f} uF/cm2")
print(f"equilibrium trap capacitance at 1 V {peak*UF:.4f} uF/cm2")
print(f"equilibrium total at 1 V {(c_film+peak)*UF:.4f} uF/cm2")
print(f"gate charge of full traps {s_total*UF:.5f} uC/cm2")
print("leakage law: J = J0 sinh(V/Va), J0 = 5 nA/cm2, Va = 0.5 V")
for rate in (r_slow, r_fast):
    a, b, hd, hs = runs[rate]
    print(f"ramp {rate:.2f} V/s, lag voltage {rate*tau0:.2f} V")
    for x in (0.9, 1.0):
        i = at(x)
        print(f" V={x:.1f} V: J_up {a[i]*NA:.3f}, J_down {b[i]*NA:.3f}, "
              f"half-sum {hs[i]*NA:.3f}, true leak {leak(x)*NA:.3f} nA/cm2")
        print(f" V={x:.1f} V: half-difference/r {hd[i]*UF:.4f}, "
              f"equilibrium {(c_film+c_slow(x))*UF:.4f} uF/cm2")
print(f"up ramp alone at 1 V, slow: {up_s[at(1.0)]/r_slow*UF:.4f} uF/cm2")
print(f"trap peak lost, slow ramp {loss_slow*100:.3f} %")
print(f"trap peak lost, leading formula {loss_leading*100:.3f} %")
print(f"trap peak lost, fast ramp {loss_fast*100:.1f} %")
print(f"trap area kept, fast ramp {area_fast/s_total*100:.2f} %")
print(f"largest false leakage, slow {np.max(np.abs(false_s))*NA:.4f} nA/cm2")
print(f"largest false leakage, fast {np.max(np.abs(false_f))*NA:.3f} nA/cm2")
print("slow ramp reversed at 1.0 V, trap part of half-difference:")
print(f" at the turn {abs(turned[-1])*UF:.4f} uF/cm2")
print(f" 10 mV below {turned[at(0.99)]*UF:.4f} uF/cm2")
print(f" 50 mV below {turned[at(0.95)]*UF:.4f} uF/cm2")
print(f" at the turn after a long hold {held[-1]*UF:.4f} uF/cm2")
print(f"leakage decay time for drift test {t_decay:.0f} s")
print(f"drift error at 1 V, slow ramp {drift[r_slow]*UF:.4f} uF/cm2")
print(f"drift error at 1 V, fast ramp {drift[r_fast]*UF:.5f} uF/cm2")
print(f"potential of full trap sheet at itself {self_pot*1e3:.2f} mV")
print(f"change of trap peak by that potential {change_self*100:.1f} %")
print(f"tunnel barrier {barrier:.1f} eV, mass {mass/const.m_e:.1f} m_e")
print(f"tunnelling-time ratio across filling step {tau_ratio:.2f}")
print(f"largest mean field {v_max/thickness*1e-8:.1f} MV/cm")
print(f"device area {area_device*1e4:.0e} cm2, series {r_series:.0f} ohm")
print(f"largest series drop, fast up ramp {drop*1e6:.4f} uV")
print("every check passed")
```

Printed output:

```
film thickness 10 nm, permittivity 20
temperature 300 K, kT/e 25.85 mV
trap density 5.0e+11 per cm2, depth 3 nm
trap level above Fermi level at V=0: 0.30 eV
relaxation time 1.0 s, sweep 0 to 2.0 V
filling width kT/(e f) 0.0862 V
film capacitance 1.7708 uF/cm2
equilibrium trap capacitance at 1 V 0.0697 uF/cm2
equilibrium total at 1 V 1.8406 uF/cm2
gate charge of full traps 0.02403 uC/cm2
leakage law: J = J0 sinh(V/Va), J0 = 5 nA/cm2, Va = 0.5 V
ramp 0.01 V/s, lag voltage 0.01 V
 V=0.9 V: J_up 32.895, J_down -3.534, half-sum 14.681, true leak 14.711 nA/cm2
 V=0.9 V: half-difference/r 1.8214, equilibrium 1.8215 uF/cm2
 V=1.0 V: J_up 36.535, J_down -0.267, half-sum 18.134, true leak 18.134 nA/cm2
 V=1.0 V: half-difference/r 1.8401, equilibrium 1.8406 uF/cm2
ramp 0.10 V/s, lag voltage 0.10 V
 V=0.9 V: J_up 194.621, J_down -168.119, half-sum 13.251, true leak 14.711 nA/cm2
 V=0.9 V: half-difference/r 1.8137, equilibrium 1.8215 uF/cm2
 V=1.0 V: J_up 200.329, J_down -164.060, half-sum 18.134, true leak 18.134 nA/cm2
 V=1.0 V: half-difference/r 1.8219, equilibrium 1.8406 uF/cm2
up ramp alone at 1 V, slow: 3.6535 uF/cm2
trap peak lost, slow ramp 0.656 %
trap peak lost, leading formula 0.673 %
trap peak lost, fast ramp 26.7 %
trap area kept, fast ramp 99.96 %
largest false leakage, slow 0.0307 nA/cm2
largest false leakage, fast 1.660 nA/cm2
slow ramp reversed at 1.0 V, trap part of half-difference:
 at the turn 0.0000 uF/cm2
 10 mV below 0.0436 uF/cm2
 50 mV below 0.0634 uF/cm2
 at the turn after a long hold 0.0346 uF/cm2
leakage decay time for drift test 5000 s
drift error at 1 V, slow ramp 0.0348 uF/cm2
drift error at 1 V, fast ramp 0.00036 uF/cm2
potential of full trap sheet at itself 9.50 mV
change of trap peak by that potential -8.2 %
tunnel barrier 2.0 eV, mass 0.2 m_e
tunnelling-time ratio across filling step 1.30
largest mean field 2.0 MV/cm
device area 1e-03 cm2, series 100 ohm
largest series drop, fast up ramp 0.0314 uV
every check passed
```
